# Screened plasma wavelength of a heavily doped transparent conductor: a numerical check

```python
"""Screened plasma wavelength of a transparent conductor.

Result under test: lambda_p = 2 pi c / omega_p,
    omega_p^2 = n e^2 / (eps0 eps_b m),
which is near 1.25 micrometres for n = 1e21 cm^-3, m = 0.35 electron
masses and eps_b = 4.
Symbols: n free-electron density, m effective mass, eps_b background
relative permittivity, tau relaxation time, gamma = 1/tau.
Fields vary as exp(-i omega t). SI units unless a name says otherwise.
"""
import numpy as np
from scipy.constants import c, e, epsilon_0, hbar, m_e
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

density_cm3 = 1e21
mass_rel = 0.35
eps_b = 4.0
tau = 5e-15
gamma = 1 / tau
density = density_cm3 * 1e6
UM = 1e-6


def plasma_frequency(n, m_rel, eps_back):
    """Derived formula for the screened plasma frequency."""
    return np.sqrt(n * e**2 / (epsilon_0 * eps_back * m_rel * m_e))


def slab_frequency(n, m_rel, eps_back):
    """Frequency of a displaced electron gas, from its motion in time."""
    # Unknowns per unit displacement: field E and bound polarization P/eps0.
    # Gauss law with all charges: E + P/eps0 = n e / eps0.
    # Bound response: P/eps0 = (eps_back - 1) E.
    matrix = np.array([[1.0, 1.0], [eps_back - 1.0, -1.0]])
    field = np.linalg.solve(matrix, np.array([n * e / epsilon_0, 0.0]))[0]
    fs = 1e-15
    stiffness = e * field / (m_rel * m_e) * fs**2

    def motion(t, y):
        return [y[1], -stiffness * y[0]]

    def crossing(t, y):
        return y[0]

    run = solve_ivp(motion, (0, 40), [1.0, 0.0], method="DOP853",
                    events=crossing, rtol=1e-11, atol=1e-13)
    times = run.t_events[0]
    return np.pi / ((times[1] - times[0]) * fs)


def driven_permittivity(omega):
    """Permittivity from the time-integrated velocity of driven electrons."""
    g = gamma / omega
    # Phase s = omega t; velocity u in units of e E0 / (m omega).
    start = 2 * np.pi * np.ceil(30 / g / (2 * np.pi))
    phases = start + 2 * np.pi * np.arange(64) / 64
    run = solve_ivp(lambda s, u: -g * u - np.cos(s), (0, phases[-1]), [0.0],
                    method="DOP853", t_eval=phases, rtol=1e-10, atol=1e-12)
    amplitude = 2 * np.mean(run.y[0] * np.exp(1j * phases))
    sigma = -density * e**2 / (mass_rel * m_e * omega) * amplitude
    return eps_b + 1j * sigma / (epsilon_0 * omega)


omega_p = plasma_frequency(density, mass_rel, eps_b)
lambda_p = 2 * np.pi * c / omega_p


def drude(omega, damping):
    """Derived permittivity formula."""
    return eps_b * (1 - omega_p**2 / (omega**2 + 1j * damping * omega))


def reflectance(wavelength, damping):
    """Match tangential E and H at the surface of a half-space."""
    index = np.sqrt(complex(drude(2 * np.pi * c / wavelength, damping)))
    # Unknowns r, t:  1 + r = t  and  1 - r = index * t.
    matrix = np.array([[1, -1], [1, index]], dtype=complex)
    r = np.linalg.solve(matrix, np.array([-1, 1], dtype=complex))[0]
    return abs(r)**2


# Slab oscillation against the formula, for different parameter sets.
for case in [(density, mass_rel, eps_b), (3e26, 0.25, 5.5), (2e27, 0.5, 1.0)]:
    assert abs(slab_frequency(*case) / plasma_frequency(*case) - 1) < 1e-6
lambda_slab = 2 * np.pi * c / slab_frequency(density, mass_rel, eps_b)
assert abs(lambda_slab / UM - 1.25) < 0.005

# Driven electrons against the permittivity formula.
for ratio in (0.6, 1.0, 1.7):
    w = ratio * omega_p
    assert abs(driven_permittivity(w) - drude(w, gamma)) < 1e-6

# Damped zero of the real part, found from the driven electrons.
lambda_zero_found = UM * brentq(
    lambda x: driven_permittivity(2 * np.pi * c / (x * UM)).real,
    1.1, 1.4, xtol=1e-9)
lambda_zero = 2 * np.pi * c / np.sqrt(omega_p**2 - gamma**2)
assert abs(lambda_zero_found / lambda_zero - 1) < 1e-6
assert lambda_zero_found > lambda_slab

# Undamped reflection: total beyond lambda_p, partial before it.
for factor in (1.001, 1.5, 4.0):
    assert abs(reflectance(factor * lambda_p, 0.0) - 1) < 1e-10
assert reflectance(0.999 * lambda_p, 0.0) < 0.95

# Reflectance minimum by search against its formula.
lambda_min = lambda_p * np.sqrt(1 - 1 / eps_b)
search = minimize_scalar(lambda x: reflectance(x * UM, 0.0),
                         bounds=(0.5, 0.999 * lambda_p / UM),
                         method="bounded", options={"xatol": 1e-8})
assert abs(search.x * UM / lambda_min - 1) < 1e-4
assert search.fun < 1e-6

# Density that puts the edge at a chosen wavelength, checked by the slab.
target = 1.5 * UM
density_target = density * (lambda_p / target)**2
lambda_check = 2 * np.pi * c / slab_frequency(density_target, mass_rel, eps_b)
assert abs(lambda_check / target - 1) < 1e-6

omega_bare = plasma_frequency(density, mass_rel, 1.0)
lambda_bare = 2 * np.pi * c / omega_bare
prefactor = 2 * np.pi * c / plasma_frequency(1e27, 1.0, 1.0)

print(f"elementary charge: {e:.5e} C")
print(f"electron mass: {m_e:.5e} kg")
print(f"vacuum permittivity: {epsilon_0:.5e} F/m")
print(f"speed of light: {c:.5e} m/s")
print(f"density: {density_cm3:.2e} cm^-3")
print(f"density in SI: {density:.2e} m^-3")
print(f"effective mass: {mass_rel:.2f} electron masses")
print(f"effective mass in SI: {mass_rel * m_e:.4e} kg")
print(f"background permittivity: {eps_b:.1f} (no unit)")
print(f"omega_p squared: {omega_p**2:.4e} s^-2")
print(f"omega_p screened: {omega_p:.4e} rad/s")
print(f"photon energy at omega_p: {hbar * omega_p / e:.4f} eV")
print(f"lambda_p from formula: {lambda_p / UM:.4f} um")
print(f"lambda_p from slab motion: {lambda_slab / UM:.4f} um")
print(f"prefactor A: {prefactor / UM:.4f} um")
print(f"omega_p without background: {omega_bare:.4e} rad/s")
print(f"lambda without background: {lambda_bare / UM:.4f} um")
print(f"reflectance minimum, undamped: {lambda_min / UM:.4f} um")
print(f"relaxation time: {tau * 1e15:.1f} fs")
print(f"gamma: {gamma:.3e} s^-1")
print(f"gamma/omega_p: {gamma / omega_p:.4f} (no unit)")
print(f"damped zero of Re eps: {lambda_zero_found / UM:.4f} um")
print(f"target edge: {target / UM:.2f} um")
print(f"density for target edge: {density_target / 1e6:.3e} cm^-3")
print("reflectance (no unit): wavelength, undamped, damped")
for um in (0.55, 0.80, 1.08, 1.20, 1.30, 1.50, 2.00, 3.00):
    print(f"  {um:.2f} um: {reflectance(um * UM, 0.0):.3f}, "
          f"{reflectance(um * UM, gamma):.3f}")
print("all tests passed")
```

Running it gives:

```
elementary charge: 1.60218e-19 C
electron mass: 9.10938e-31 kg
vacuum permittivity: 8.85419e-12 F/m
speed of light: 2.99792e+08 m/s
density: 1.00e+21 cm^-3
density in SI: 1.00e+27 m^-3
effective mass: 0.35 electron masses
effective mass in SI: 3.1883e-31 kg
background permittivity: 4.0 (no unit)
omega_p squared: 2.2733e+30 s^-2
omega_p screened: 1.5077e+15 rad/s
photon energy at omega_p: 0.9924 eV
lambda_p from formula: 1.2493 um
lambda_p from slab motion: 1.2493 um
prefactor A: 1.0559 um
omega_p without background: 3.0155e+15 rad/s
lambda without background: 0.6247 um
reflectance minimum, undamped: 1.0819 um
relaxation time: 5.0 fs
gamma: 2.000e+14 s^-1
gamma/omega_p: 0.1326 (no unit)
damped zero of Re eps: 1.2605 um
target edge: 1.50 um
density for target edge: 6.937e+20 cm^-3
reflectance (no unit): wavelength, undamped, damped
  0.55 um: 0.081, 0.081
  0.80 um: 0.045, 0.046
  1.08 um: 0.000, 0.007
  1.20 um: 0.081, 0.069
  1.30 um: 1.000, 0.301
  1.50 um: 1.000, 0.616
  2.00 um: 1.000, 0.788
  3.00 um: 1.000, 0.847
all tests passed
```
